\section*{The Failure Plateau of a Defective Subpopulation in Oxide Breakdown, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: the plateau and what it excludes}

\subsection{The situation}

A set of equal capacitors with a silicon dioxide film on silicon is held at constant voltage, and the time of each breakdown is recorded. A few devices fail early. The failures then almost stop, and much later the remaining devices fail within a fairly short span of time.

Two pictures suggest themselves. In the first, a few devices contain a weak spot and the rest do not. The early failures stop because the weak devices have been used up. In the second, every device is exposed to two causes of failure, one that acts early and one that acts late. The difference matters in practice if the early cause in the second picture keeps acting. A survivor of the early period is then still exposed to it, whereas in the first picture a survivor is probably free of the defect.

The question is whether the failure times can tell the pictures apart. They can if each cause of failure in the second picture follows a Weibull law with fixed parameters. They cannot if the early cause may have an arbitrary time dependence. Both statements are derived below.

\subsection{Definitions and assumptions}

Let $F(t)$ be the probability that a device has failed by time $t$, and let $S(t)=1-F(t)$ be the probability that it survives. The cumulative hazard is
\begin{equation}
H(t)=-\ln S(t),\qquad S=e^{-H},\qquad F=1-e^{-H}.
\end{equation}
Its derivative is the failure rate among survivors: since $dS/dt=-S\,dH/dt$, the probability density of failure divided by $S$ is $dH/dt$. For small $F$, $H\approx F$.

The intrinsic breakdown, to which every device is subject, has the Weibull form
\begin{equation}
S_i=e^{-H_i},\qquad H_i=\left(\frac{t}{\eta_i}\right)^{\beta_i},\qquad F_i=1-S_i .
\end{equation}
The scale $\eta_i$ is the time at which $H_i=1$, so that $63\%$ have failed. The shape $\beta_i$ measures how narrowly the failures are grouped in $\ln t$. Breakdown at the defect has the same form with its own parameters,
\begin{equation}
S_d=e^{-H_d},\qquad H_d=\left(\frac{t}{\eta_d}\right)^{\beta_d},\qquad F_d=1-S_d .
\end{equation}

A fraction $p$ of the devices carries the defect, with $0<p<1$. In such a device the two breakdown times are taken as independent, and the device fails at the earlier one. The defect is present from the start and is not created by the stress. The early population is also the broader one, $\beta_d<\beta_i$, and $\eta_d\ll\eta_i$.

A Weibull plot shows $\ln H$ against $\ln t$. Its slope is
\begin{equation}
m(t)=\frac{d\ln H}{d\ln t}=\frac{t}{H}\frac{dH}{dt}.
\end{equation}
For a single Weibull law $\ln H=\beta(\ln t-\ln\eta)$, which is a straight line of slope $\beta$.

\subsection{The failed fraction of the mixture}

A device without the defect survives with probability $S_i$. A device with it must escape both breakdowns, and independence makes its survival probability $S_iS_d$. Weighting the two groups by their shares gives
\begin{align}
S&=(1-p)S_i+pS_iS_d\\
&=S_i\left[1-p(1-S_d)\right]
=S_i(1-pF_d).
\label{eq:mix}
\end{align}

If nearly all defects have broken down while the intrinsic process has hardly begun, then $F_d\approx1$ and $S_i\approx1$, so $S\approx1-p$ and $F\approx p$. To see how good this is, subtract $p$ from $F$ without approximation:
\begin{align}
F-p&=1-p-(1-p)S_i-pS_iS_d\\
&=(1-p)(1-S_i)-pS_iS_d\\
&=(1-p)F_i-pS_iS_d .
\label{eq:departure}
\end{align}
The first term counts sound devices that have already failed and lifts the curve above $p$. The second counts defective devices that still survive and holds it below. Both terms have a definite sign and $S_i\le1$, so
\begin{equation}
-pS_d\le F-p\le(1-p)F_i .
\label{eq:bounds}
\end{equation}

\subsection{Beginning and end of the plateau}

Choose a tolerance $\varepsilon$ between 0 and 1, relative to $p$, and call the curve flat where $|F/p-1|\le\varepsilon$. By the lower bound in \eqref{eq:bounds}, $F$ is not too low once $S_d\le\varepsilon$. The limiting time satisfies
\begin{equation}
\left(\frac{t_{\rm lo}}{\eta_d}\right)^{\beta_d}=\ln\frac1\varepsilon,
\qquad
t_{\rm lo}=\eta_d\left(\ln\frac1\varepsilon\right)^{1/\beta_d}.
\label{eq:lo}
\end{equation}
By the upper bound, $F$ is not too high as long as $(1-p)F_i\le\varepsilon p$. At the limit $F_i=\varepsilon p/(1-p)$, so that $H_i=-\ln(1-F_i)$ gives
\begin{equation}
t_{\rm hi}=\eta_i\left[-\ln\left(1-\frac{\varepsilon p}{1-p}\right)\right]^{1/\beta_i}.
\label{eq:hi}
\end{equation}
The logarithm requires $\varepsilon p<1-p$, that is $p<1/(1+\varepsilon)$. For larger $p$, even complete failure, $F=1$, lies within the tolerance above $p$, and a plateau has no separate meaning.

If $t_{\rm lo}<t_{\rm hi}$, the whole interval between them is flat in the stated sense. The condition on the lifetimes is therefore
\begin{equation}
\frac{\eta_i}{\eta_d}>
\frac{[\ln(1/\varepsilon)]^{1/\beta_d}}
{\left[-\ln\left(1-\varepsilon p/(1-p)\right)\right]^{1/\beta_i}} .
\label{eq:separation}
\end{equation}
A small defective fraction makes this harder to meet. For $p\ll1$ the denominator is close to $(\varepsilon p)^{1/\beta_i}$, so a rarer defect gives a plateau that the intrinsic failures overrun sooner. A large $\beta_i$ weakens this effect because few intrinsic failures then occur long before $\eta_i$.

The plateau is caused by depletion. Among devices that survive to time $t$, the fraction that carries the defect is
\begin{equation}
p_{\rm left}=\frac{pS_iS_d}{(1-p)S_i+pS_iS_d}
=\frac{pS_d}{1-p+pS_d}.
\label{eq:left}
\end{equation}
It falls to zero as $S_d$ does. The intrinsic survival cancels because it is the same factor in both groups.

\subsection{The slope of the mixture}

Taking $-\ln$ of \eqref{eq:mix} gives
\begin{equation}
H=H_i-\ln(1-pF_d).
\label{eq:Hmix}
\end{equation}
On the plateau this is close to $-\ln(1-p)$, so the height on the Weibull plot is $\ln[-\ln(1-p)]$.

For the slope, $t\,dH_i/dt=\beta_iH_i$ because $H_i$ is a power of $t$. In the second term the two minus signs cancel:
\begin{equation}
t\frac{d}{dt}\left[-\ln(1-pF_d)\right]
=\frac{p\,t\,dF_d/dt}{1-pF_d}.
\end{equation}
From $F_d=1-e^{-H_d}$ follows $t\,dF_d/dt=e^{-H_d}\,t\,dH_d/dt=\beta_dH_de^{-H_d}$. Hence
\begin{equation}
m=\frac1H\left[\beta_iH_i+
\frac{p\beta_dH_de^{-H_d}}{1-pF_d}\right].
\label{eq:mmix}
\end{equation}

As $t\to0$, $F_d\approx H_d$ and $H\approx H_i+pH_d$. With $\beta_d<\beta_i$ the defect term decays more slowly towards small $t$ and dominates, so $m\to\beta_d$. As $t\to\infty$, $H_i$ grows without limit while $-\ln(1-pF_d)$ tends to a constant, so $m\to\beta_i$. On the plateau the defect term is suppressed by $e^{-H_d}$ and the intrinsic term by the smallness of $H_i$. The slope can therefore fall far below both shapes.

\subsection{Competing Weibull risks on all devices}

Now let every device face $K$ independent Weibull risks with parameters that are the same for all devices. Survival requires escape from each risk. The survival probabilities multiply and the cumulative hazards add:
\begin{equation}
H=\sum_{k=1}^{K}H_k,\qquad
H_k=\left(\frac{t}{\eta_k}\right)^{\beta_k}.
\end{equation}
Let $w_k=H_k/H$ be the share of risk $k$. The shares are positive and add to one. Since $t\,dH_k/dt=\beta_kH_k$,
\begin{equation}
m=\frac{1}{H}\sum_k\beta_kH_k=\sum_kw_k\beta_k .
\label{eq:mcomp}
\end{equation}
The slope is a weighted mean of the shapes, so it cannot be smaller than the smallest shape, $\beta_{\min}$.

To see how the slope changes, take the logarithm of a share, $\ln w_k=\ln H_k-\ln H$. Its derivative with respect to $\ln t$ is $\beta_k-m$, so $dw_k/d\ln t=w_k(\beta_k-m)$. Therefore
\begin{align}
\frac{dm}{d\ln t}
&=\sum_k\beta_kw_k(\beta_k-m)
=\sum_kw_k\beta_k^2-m^2\\
&=\sum_kw_k(\beta_k-m)^2\ge0 .
\label{eq:variance}
\end{align}
The last form follows by expanding the square and using $\sum_kw_k=1$ and $\sum_kw_k\beta_k=m$. The slope of competing Weibull risks never decreases. As time passes, the share of the risks with larger shapes grows, and the curve bends upwards. It cannot flatten after a steeper early part.

Integrating $m\ge\beta_{\min}$ over $\ln t$ gives the least possible growth,
\begin{equation}
\frac{H(t_{\rm hi})}{H(t_{\rm lo})}\ge
\left(\frac{t_{\rm hi}}{t_{\rm lo}}\right)^{\beta_{\min}} .
\label{eq:growth}
\end{equation}

\subsection{The criterion}

For the mixture, the mean slope over the window is
\begin{equation}
\bar m=\frac{\ln[H(t_{\rm hi})/H(t_{\rm lo})]}
{\ln(t_{\rm hi}/t_{\rm lo})}.
\end{equation}
Within the window $p(1-\varepsilon)\le F\le p(1+\varepsilon)$. Since $H=-\ln(1-F)$ rises with $F$, the largest possible ratio of hazards gives
\begin{equation}
\bar m\le m_{\rm b}=
\frac{1}{\ln(t_{\rm hi}/t_{\rm lo})}
\ln\frac{\ln[1-p(1+\varepsilon)]}{\ln[1-p(1-\varepsilon)]}.
\label{eq:criterion}
\end{equation}

Suppose $m_{\rm b}<\beta_d$. Since $m\to\beta_d$ as $t\to0$, there is a time $t_1<t_{\rm lo}$ at which $m(t_1)>\bar m$. A set of competing Weibull risks with this curve would need $m(t)\ge m(t_1)$ at all later times by \eqref{eq:variance}, and hence a mean slope in the window above $\bar m$. This is a contradiction. The mixture curve cannot come from any finite set of independent Weibull risks common to all devices.

The early part of the curve is essential to the argument. A flat stretch alone could be drawn by a single Weibull law with a very small shape. What such laws cannot produce is a steep part followed by a flatter one.

\subsection{What the curve cannot decide}

Equation \eqref{eq:mix} can also be read as $S=S_iS_2$ with $S_2=1-pF_d$. This is the survival probability of devices that are all alike and all face an additional risk with cumulative hazard $H_2=-\ln(1-pF_d)$. The rate of this risk is
\begin{equation}
h_2=\frac{dH_2}{dt}=\frac{p\,dF_d/dt}{1-pF_d}\ge0,
\end{equation}
which is an admissible failure rate. Its total is
\begin{equation}
\int_0^\infty h_2\,dt=H_2(\infty)-H_2(0)=-\ln(1-p).
\label{eq:total}
\end{equation}
The total is finite, so this risk acting alone would leave a fraction $1-p$ alive for ever. A Weibull risk has an unlimited cumulative hazard and would in the end kill every device.

A hidden subpopulation and a common risk that dies out thus give the same distribution of failure times. More devices do not remove the ambiguity. It can be removed by a measurement that marks individual devices before the stress, if the marked devices turn out to be the ones that fail early. A plateau that follows a steeper rise excludes competing Weibull risks whose parameters are the same in every device; it does not exclude every competing risk. If a Weibull scale varies from device to device, the population is itself a mixture, and its slope can fall with time even for a single cause of failure.

\section{Second half: defect density, an oxide example and its limits}

\subsection{Symbols and results carried over}

A fraction $p$ of devices has a defect with Weibull scale $\eta_d$ and shape $\beta_d$. All devices have an intrinsic breakdown with $\eta_i$ and $\beta_i$. The subscripts also label the failed fractions $F_d,F_i$, the survival probabilities $S_d,S_i$ and the cumulative hazards $H_d,H_i$. The failed fraction of the population is $F=1-S$, with
\begin{equation}
S=S_i(1-pF_d),\qquad H=-\ln S .
\end{equation}
It stays within a relative tolerance $\varepsilon$ of $p$ from $t_{\rm lo}$ in \eqref{eq:lo} to $t_{\rm hi}$ in \eqref{eq:hi}. The slope $m$ of $\ln H$ against $\ln t$ starts at $\beta_d$, becomes small on the plateau and ends at $\beta_i$. For competing Weibull risks with the same parameters in all devices $m$ never decreases.

\subsection{From defect density to defective fraction}

Let defects be scattered independently with mean density $D$ over devices of area $A$. The number $N$ of defects in a device then has a Poisson distribution with mean $\lambda=DA$. If each defect breaks down independently with survival $S_d$, a device with $N$ defects survives them with probability $S_d^N$. Averaging over $N$,
\begin{align}
S&=S_i\sum_{N=0}^{\infty}\frac{e^{-\lambda}\lambda^N}{N!}S_d^N
=S_ie^{-\lambda}e^{\lambda S_d}\\
&=S_ie^{-\lambda F_d}.
\label{eq:poisson}
\end{align}
The plateau, where $S_i\approx1$ and $F_d\approx1$, lies at
\begin{equation}
p=1-e^{-DA},\qquad -\ln(1-p)=DA .
\label{eq:pDA}
\end{equation}
Its height in $H$ is the mean number of defects per device.

The mixture of the first half allows one defect per defective device. The difference between the two early failed fractions, to second order in $\lambda$, is
\begin{align}
(1-e^{-\lambda F_d})-(1-e^{-\lambda})F_d
&\approx\lambda F_d-\tfrac12\lambda^2F_d^2
-\lambda F_d+\tfrac12\lambda^2F_d\\
&=\tfrac12\lambda^2F_d(1-F_d).
\end{align}
Its largest value occurs at $F_d=\tfrac12$ and is $\lambda^2/8$, or $\lambda/8$ relative to $p\approx\lambda$. The one-defect form is good when $\lambda\ll1$.

Area scaling does not separate the two pictures. In \eqref{eq:poisson} $H=H_i+DAF_d$. If the intrinsic breakdown also starts at independent places, $H_i$ is proportional to $A$, and a change of area shifts the whole curve of $\ln H$ vertically. Competing Weibull risks whose hazards are each proportional to area do the same.

\subsection{The model oxide}

Take a $10\,$nm SiO$_2$ film under an oxide voltage $V=9\,$V at $398\,$K. The defect is represented by a local loss of $2\,$nm of effective thickness. Since $1\,$V/nm is $10\,$MV/cm, the normal and local fields are
\begin{equation}
E_i=10\times\frac{9}{10}=9.00\ {\rm MV/cm},\qquad
E_d=10\times\frac{9}{8}=11.25\ {\rm MV/cm}.
\end{equation}
Assume that the Weibull scale falls exponentially with field, $\eta\propto e^{-\gamma E}$, with $\gamma=3$ per MV/cm, and that the same law holds at the defect. Then
\begin{equation}
\frac{\eta_i}{\eta_d}=e^{\gamma(E_d-E_i)}=e^{3\times2.25}=854 .
\end{equation}
With $\eta_i=3.0\times10^4\,$s this gives $\eta_d=35.1\,$s. The area ratio between a defect and a device is not included in this estimate; $\eta_d$ is the scale for one defect, and the assumed law sets it. The omission can be large. If a spot of area $a$ broke down at independent places with shape $6$, its scale would be longer by $(A/a)^{1/6}$, which is $21.5$ for a spot $100\,$nm across in a device of $0.01\,$cm$^2$. The ratio would fall from $854$ to about $40$, and every window below would shrink by the same factor; the one at $5\,$V would close. The ratio $854$ is therefore an assumption of the example.

The shapes are $\beta_i=6$ and $\beta_d=0.8$. For $D=2\,$cm$^{-2}$ and $A=0.01\,$cm$^2$, $\lambda=0.02$ and $p=1-e^{-0.02}=1.98\%$. The plateau on the Weibull plot lies at $\ln0.02=-3.91$.

A plateau after a steeper rise can exclude independent Weibull risks with the same parameters in every device, but not a common risk that dies out, and its height in $H$ gives the mean number of defects per device. It remains to work out the plateau for the model oxide, the number of devices needed, the behaviour at the voltage of use, and the limits of the model.
